# Haldane scaling of an impurity level, from two 2×2 matrices

## 1. The model and the question

Consider one localized level in a semiconductor channel, tunnel-coupled to a metal contact, with a gate that sets its energy. We treat it as a model system with the Anderson Hamiltonian

$$H=\epsilon_d\sum_m n_m+U\sum_{m<m'}n_mn_{m'}+\sum_{k,m}\epsilon_k c^\dagger_{km}c_{km}+V\sum_{k,m}\left(d^\dagger_m c_{km}+c^\dagger_{km}d_m\right).\tag{1}$$

Here $n_m=d^\dagger_m d_m$. The flavour index $m=1,\dots,N$ labels the degenerate states of the level, with $N=2$ for spin alone, and tunnelling conserves it. Energies are measured from the Fermi level, and the temperature is zero. The band has a constant density $\rho$ of orbitals per flavour between $-D$ and $D$. The amplitude $V$ is real, and the hybridization width is $\Delta=\pi\rho V^2$.

Unless a finite $U$ is stated, we take $U=\infty$. The impurity then has one empty state $|0\rangle$ and $N$ singly occupied states $|m\rangle$.

We will remove a slice of width $\delta D$ from each band edge and ask how $\epsilon_d$ and $\Delta$ must change to make up for it. At each prompt, write down your answer before reading on.

## 2. Shrinking the band edges to two orbitals

A thin slice holds $\rho\,\delta D$ orbitals per flavour. As $\delta D\to0$ they become degenerate, at $-D$ for the lower slice and at $+D$ for the upper one.

> **Predict.** How many combinations of the orbitals in one slice couple to the impurity, and how strongly?

One per flavour does: the normalized sum of the orbitals. The combinations orthogonal to it drop out of the tunnelling term. Its amplitude $v$ obeys

$$v^2=V^2\rho\,\delta D=\frac{\Delta}{\pi}\,\delta D.\tag{2}$$

Our small model is therefore the impurity, a filled lower orbital at $-D$ and an empty upper orbital at $+D$, with $|\epsilon_d|<D$. Let $E_0$ and $E_1$ be the eigenvalues that grow out of the empty and the occupied impurity as $v$ is switched on. The renormalized level is the addition energy $E_1-E_0$, and its shift is

$$\delta\epsilon=E_1-E_0-\epsilon_d.$$

We will couple one band orbital at a time. Both cases reduce to the matrix

$$\begin{pmatrix}0&w\\ w&a\end{pmatrix},\qquad a>0.$$

Write its lower eigenvalue as $-f$. The secular equation is $f(a+f)=w^2$, so

$$f(a,w)=\sqrt{\frac{a^2}{4}+w^2}-\frac a2=\frac{w^2}{a}-\frac{w^4}{a^3}+\dots\tag{3}$$

The eigenvector is proportional to $(1,-f/w)$. The weight of its first component is

$$Z(a,w)=\frac12\left(1+\frac{a}{\sqrt{a^2+4w^2}}\right)=1-\frac{w^2}{a^2}+\dots\tag{4}$$

## 3. Solving the two halves

### The filled orbital

Let $F$ denote the lower orbital filled with all $N$ flavours, and measure energies from its energy $-ND$.

> **Predict.** Which state gains energy from tunnelling, $|0,F\rangle$ or $|m,F\rangle$? Count the allowed hops.

In $|m,F\rangle$ the impurity electron cannot leave, because its flavour is already present in the lower orbital. No second electron can enter, because $U=\infty$. This state is an eigenstate with $E_1=\epsilon_d$.

In $|0,F\rangle$ any of the $N$ electrons can hop in. With $c_{-,m}$ the annihilation operator of the lower orbital, tunnelling produces $\sqrt N\,v\,|S\rangle$, where

$$|S\rangle=\frac1{\sqrt N}\sum_m d^\dagger_m c_{-,m}|0,F\rangle.$$

The state $|S\rangle$ has energy $D+\epsilon_d$, and its one allowed move is the hop back. The two states thus form a closed block with $a=D+\epsilon_d$ and $w=\sqrt N\,v$. The empty state drops, which raises the addition energy by

$$\delta\epsilon_-=f\left(D+\epsilon_d,\sqrt N\,v\right).\tag{5}$$

### The empty orbital

> **Predict.** Now couple the upper orbital instead. Does a factor $N$ appear again?

It does not. The empty impurity has no electron to exchange with an empty orbital, so $E_0=0$. The state $|m\rangle$ has a single electron of a definite flavour, and hence one allowed hop. Its block has $a=D-\epsilon_d$ and $w=v$. This time the occupied state drops:

$$\delta\epsilon_+=-f\left(D-\epsilon_d,v\right).\tag{6}$$

## 4. Putting the halves together

The second-order energy shift is a sum over intermediate states, each reached by one hop involving one band orbital. The two contributions therefore add at order $v^2$:

$$\delta\epsilon=v^2\left[\frac{N}{D+\epsilon_d}-\frac{1}{D-\epsilon_d}\right]+O(v^4).\tag{7}$$

> **Predict.** Put $\epsilon_d=0$. Which way does the level move, and what happens for $N=1$?

The empty state has $N$ ways to lower its energy and the occupied state has one, so the level rises by $(N-1)v^2/D$. For $N=1$ the two shifts cancel. Expanding the closed forms one order further at $\epsilon_d=0$ gives

$$\delta\epsilon_-+\delta\epsilon_+=(N-1)\frac{v^2}{D}-(N^2-1)\frac{v^4}{D^3}+\dots$$

For numbers, assume $N=$ 2 flavours, $\epsilon_d=0$ and a cutoff of 100 meV, and treat $v$ as a free parameter with three assumed values. The last column below comes from diagonalizing Eq. (1) numerically with both band orbitals coupled at once. There $E_0$ and $E_1$ are the lowest eigenvalues with two and three electrons.

| $v$ (meV) | $v^2/D$ (meV) | Eqs. (5) + (6), in units of $v^2/D$ | Both orbitals at once, in units of $v^2/D$ |
|---|---|---|---|
| 20 | 4 | 0.89849 | 0.89396 |
| 5 | 0.250 | 0.99259 | 0.99256 |
| 1 | 0.0100 | 0.99970 | 0.99970 |

Both of the last two columns approach $N-1=1$ as $v$ decreases.

## 5. From the small model to the scaling equation

> **Predict.** Insert Eq. (2) into Eq. (7). Do the terms of order $v^4$ survive in the derivative with respect to $D$?

They are proportional to $(\delta D)^2$, so they vanish when we divide by $\delta D$ and let $\delta D\to0$. The cutoff changes by $dD=-\delta D$, which supplies a minus sign:

$$\frac{d\epsilon_d}{d\ln D}=-\frac{\Delta}{\pi}\left[\frac{ND}{D+\epsilon_d}-\frac{D}{D-\epsilon_d}\right].$$

The bracket equals $(N-1)-(N+1)\epsilon_d/D+\dots$. For $|\epsilon_d|\ll D$ we obtain **Haldane's scaling equation**,

$$\boxed{\frac{d\epsilon_d}{d\ln D}=-\frac{(N-1)\Delta}{\pi}.}\tag{8}$$

The coefficient in this general statement is the difference of the two hop counts in the small model.

> **Predict.** Let $U$ be finite. Which blocked process opens, and what does it do to Eq. (8)?

The state $|m,F\rangle$ can now accept an electron of any of the other $N-1$ flavours, at a cost $D+\epsilon_d+U$. This lowers $E_1$ by $(N-1)v^2/(D+\epsilon_d+U)$, while $E_0$ is unchanged at order $v^2$. At $\epsilon_d=0$,

$$\delta\epsilon=(N-1)v^2\left(\frac1D-\frac1{D+U}\right)=(N-1)\frac{v^2}{D}\,\frac{U}{U+D}.$$

The flow is thus multiplied by $U/(U+D)$. It vanishes without interaction, and Eq. (8) requires $U\gg D$. We now return to $U=\infty$.

## 6. Does the width flow too?

The orbitals that remain in the band couple to the impurity through $Vd^\dagger_m$. We define the new $V$ by projecting this operator onto the dressed states found in Section 3.

> **Predict.** The level shift per slice scales as $v^2/D$. With what power of $D$ does the change of $\Delta$ scale?

In the filled-orbital problem, $d^\dagger_m$ gives zero on the admixed state $|S\rangle$, whose impurity is already occupied. In the empty-orbital problem, the admixed state has an empty impurity and cannot be reached by $d^\dagger_m$. In each case the matrix element is reduced by the square root of the weight in Eq. (4). Since $\Delta\propto V^2$, to order $v^2$

$$\frac{\delta\Delta}{\Delta}=-v^2\left[\frac{N}{(D+\epsilon_d)^2}+\frac1{(D-\epsilon_d)^2}\right].$$

This scales as $v^2/D^2$. For $|\epsilon_d|\ll D$ it gives $d\Delta/d\ln D=(N+1)\Delta^2/(\pi D)$. Starting from a cutoff $D_0$, the solution is

$$\frac1{\Delta(D)}=\frac1{\Delta(D_0)}+\frac{N+1}{\pi}\left(\frac1D-\frac1{D_0}\right).\tag{9}$$

No logarithm appears. The fractional loss of width is below $(N+1)\Delta(D_0)/(\pi D)$, however large $D_0$ is. To leading order in $\Delta/D$, the width is therefore invariant.

For $N=2$, $D_0=$ 100 meV and an assumed initial width of 1 meV, lowering the cutoff to 10 meV leaves a fraction 0.921 of the width. From here on we work at leading order and hold $\Delta$ fixed.

## 7. The invariant level

Integrating Eq. (8) gives

$$\epsilon_d(D)=\epsilon_d(D_0)+\frac{(N-1)\Delta}{\pi}\ln\frac{D_0}{D}.\tag{10}$$

To compare this with the small model, cut the interval from 100 meV to 10 meV into 90 equal slices. Evaluate Eqs. (5) and (6) at the midpoint of each slice, with $\epsilon_d=0$ in the energy denominators and $v$ from Eq. (2). The shifts add up to 0.731 meV, and Eq. (10) gives 0.733 meV.

> **Predict.** Which combination of $\epsilon_d$ and $D$ stays fixed along the flow?

Move the dependence on $D$ to one side and use the invariant $\Delta$ as the unit inside the logarithm:

$$\boxed{\epsilon_d^*=\epsilon_d+\frac{(N-1)\Delta}{\pi}\ln\frac{D}{\Delta}.}\tag{11}$$

Models with the same $N$, $\Delta$ and $\epsilon_d^*$ lie on the same trajectory. The premises are a flat symmetric band, constant $V$, and $|\epsilon_d|,\Delta\ll D\ll U$.

## 8. Three ways for the flow to end

Take $N=2$. As a convention, we follow Eq. (10) to the edge of its range and stop at the cutoff $D_1$ that equals the larger of $|\epsilon_d(D_1)|$ and $\Delta$. With $x=D_1/\Delta$, the conditions $\epsilon_d(D_1)=\pm D_1$ read

$$x\pm\frac{\ln x}{\pi}=\pm\frac{\epsilon_d^*}{\Delta}.$$

For either sign the left side equals 1 at $x=1$ and increases for $x>1$. A root above 1 therefore exists if $|\epsilon_d^*|>\Delta$, and none exists if $|\epsilon_d^*|<\Delta$. This separates three regimes.

- **Empty orbital, $\epsilon_d^*\gg\Delta$.** The level meets the upper band edge. Adding an electron from the Fermi level costs $D_1\gg\Delta$, so the impurity is left in $|0\rangle$.
- **Mixed valence, $|\epsilon_d^*|<\Delta$.** The cutoff reaches $\Delta$, where the level equals $\epsilon_d^*$. The two charge states differ in energy by less than the hybridization width, so neither is frozen out.
- **Local moment, $-\epsilon_d^*\gg\Delta$.** The level meets the lower band edge. Removing the electron to the Fermi level costs $D_1\gg\Delta$, so the charge is frozen and the spin remains.

> **Predict.** Keep $D_0=$ 100 meV and $\Delta=$ 1 meV. Assume that the gate sets the bare level to 6, −2 or −8 meV. Do both negative settings give a local moment?

They do not. Equation (11) adds 1.47 meV to each bare level, which brings the middle setting into the mixed-valence window.

| Bare level (meV) | $\epsilon_d^*$ (meV) | $D_1$ (meV) | Regime of the model |
|---|---|---|---|
| 6 | 7.47 | 6.85 | empty orbital |
| −2 | −0.534 | 1 | mixed valence |
| −8 | −6.53 | 7.16 | local moment |

## 9. The Kondo scale

In the local-moment regime, use the small model once more. Place a single band orbital at the Fermi level, and take two electrons, $N=2$ and $\epsilon_d<0$.

> **Predict.** With one electron on the impurity and one in the orbital, is the singlet or the triplet lower?

The triplet cannot hop. The singlet mixes, through the amplitude $\sqrt2\,v$, with the state that has both electrons in the orbital and lies higher by $|\epsilon_d|$. The singlet is therefore lower, by

$$J=f\left(|\epsilon_d|,\sqrt2\,v\right)=\frac{2v^2}{|\epsilon_d|}+O(v^4).$$

This is the splitting of an antiferromagnetic exchange $J\,\mathbf S\cdot\mathbf s$ between the impurity spin and the band spin. For the band orbitals near the Fermi level, $v$ is replaced by $V$, which gives the Schrieffer–Wolff coupling

$$g=\rho J=\frac{2\Delta}{\pi|\epsilon_d(D_1)|}.$$

Below $D_1$ we use the two-loop scaling law of the spin-1/2 Kondo model, $dg/d\ln D=-g^2+g^3/2$, valid for $g\ll1$. Separating variables gives $d\ln D=-[1/g^2+1/(2g)+O(1)]\,dg$. Up to a factor $1+O(g)$, its invariant is

$$k_BT_K=D_1\sqrt g\;e^{-1/g},$$

which defines the Kondo temperature.

> **Predict.** Substitute $g$ and $|\epsilon_d(D_1)|=D_1$. Does $D_1$ survive?

The prefactor becomes $\sqrt{2D_1\Delta/\pi}$. By Eq. (11), the exponential becomes

$$e^{\pi\epsilon_d(D_1)/2\Delta}=\sqrt{\frac{\Delta}{D_1}}\;e^{\pi\epsilon_d^*/2\Delta}.$$

The stopping scale cancels:

$$k_BT_K=\sqrt{\frac2\pi}\;\Delta\,\exp\left(\frac{\pi\epsilon_d^*}{2\Delta}\right).\tag{12}$$

Stopping instead at $D_1=\kappa|\epsilon_d(D_1)|$, with $\kappa$ of order one, multiplies this result by $\sqrt\kappa$. The argument thus fixes the scale up to a constant factor:

$$\boxed{k_BT_K\sim\Delta\,\exp\left(\frac{\pi\epsilon_d^*}{2\Delta}\right),\qquad N=2,\quad-\epsilon_d^*\gg\Delta.}$$

For the local-moment setting of the table, $g=$ 0.0889, and Eq. (12) gives the model a Kondo temperature of 3.23 × 10⁻⁴ K. Putting the bare level in place of $\epsilon_d^*$ in Eq. (12) would make this smaller by the factor $\sqrt{D_0/\Delta}=$ 10, which is the Haldane shift carried into the exponent.